## Uniform magnetization as an assumption in the Stoner criterion

The Stoner criterion $U N(E_F)>1$ tests the paramagnet against one deformation, a magnetization that is the same on every site. Below, the magnetization may turn from site to site with wave vector $\mathbf q$. The first correction is then of order $q^2$, and its sign decides whether the paramagnet, as $U$ grows, becomes unstable first to the uniform state or to a long-wavelength spiral.

**Model and conventions.** The Hubbard model on the simple cubic lattice has nearest-neighbour hopping $t>0$ and repulsion $U$. Wave vectors are in units of the inverse lattice constant, energies are measured from the band centre, and

$$\varepsilon_{\mathbf k}=-2t(\cos k_x+\cos k_y+\cos k_z).$$

The temperature is zero. $N(E)$ is the density of states per site and per spin, $n$ is the number of electrons per site, and quarter filling means $n=1/2$, so that each spin species fills one quarter of its band. Brackets $\langle\dots\rangle_{\mathbf k}$ denote the average over the Brillouin zone.

### Where the assumption enters

In a Slater determinant, Wick's theorem gives for each site

$$\langle n_\uparrow n_\downarrow\rangle=\langle n_\uparrow\rangle\langle n_\downarrow\rangle-|\langle c^\dagger_\uparrow c_\downarrow\rangle|^2=\tfrac14(n^2-m^2),$$

where $m$ is the length of the local magnetization vector, normalized so that $m=\langle n_\uparrow\rangle-\langle n_\downarrow\rangle$ when it points along $z$. The interaction energy per site, $U(n^2-m^2)/4$, depends on this length and not on the direction. A uniform magnet and a spiral of the same $m$ and $n$ therefore gain the same interaction energy. They differ in kinetic energy.

For a uniform magnetization along $z$, the second term of Wick's theorem vanishes and the decoupled bands are $\varepsilon_{\mathbf k}+U\langle n_{-\sigma}\rangle$. One spin species gains $m/2$ electrons per site and the other loses as many. Each transfer costs $(m/2)^2/(2N)$ at second order, and the first-order terms cancel. Hence

$$\Delta E=\frac{m^2}{4}\left[\frac{1}{N(E_F)}-U\right],$$

and the Stoner criterion follows. The assumption of uniformity has entered through the kinetic cost $m^2/(4N)$.

### The kinetic cost of a spiral

Let the magnetization turn in the $xy$ plane with wave vector $\mathbf q$. To find the least kinetic energy at given small $m$, apply an auxiliary field $h$ along the local direction. It couples $(\mathbf k-\mathbf q/2,\uparrow)$ to $(\mathbf k+\mathbf q/2,\downarrow)$ with matrix element $-h$. Write $\varepsilon_\pm=\varepsilon_{\mathbf k\pm\mathbf q/2}$ and $f_\pm=f(\varepsilon_\pm)$, with $f$ the Fermi function. Second-order perturbation theory shifts the two levels by $\mp h^2/(\varepsilon_+-\varepsilon_-)$, the upper sign belonging to $\varepsilon_-$. The energy per site changes by $-h^2\chi_0(\mathbf q)$, with

$$\chi_0(\mathbf q)=\left\langle\frac{f_--f_+}{\varepsilon_+-\varepsilon_-}\right\rangle_{\mathbf k}.$$

To this order the change of the grand potential at fixed chemical potential equals the change of the energy at fixed $n$. The magnetization is $m=2h\chi_0$. Removing the field energy $-hm$ leaves the kinetic cost $-h^2\chi_0+hm=h^2\chi_0=m^2/(4\chi_0)$. Therefore

$$\Delta E(\mathbf q)=\frac{m^2}{4}\left[\frac{1}{\chi_0(\mathbf q)}-U\right],\qquad U_c(\mathbf q)=\frac{1}{\chi_0(\mathbf q)}.$$

For $\mathbf q\to0$ the quotient becomes $-f'(\varepsilon_{\mathbf k})$, so $\chi_0\to N(E_F)$ and the uniform result returns.

### The first correction

Take $\mathbf q$ along $x$. Then $\varepsilon_\pm=A\pm B$ with

$$A=\varepsilon_{\mathbf k}+2t\cos k_x\left(1-\cos\tfrac q2\right),\qquad B=2t\sin k_x\sin\tfrac q2.$$

The difference quotient is an average of the derivative of $f$:

$$\chi_0(q)=\left\langle\frac12\int_{-1}^{1}ds\,[-f'(A+sB)]\right\rangle_{\mathbf k}.$$

To order $q^2$, $A=\varepsilon_{\mathbf k}+\tfrac14q^2t\cos k_x$ and $B^2=q^2t^2\sin^2k_x$. The term linear in $s$ integrates to zero, and $s^2$ averages to $1/3$. Thus

$$\chi_0(q)=N-q^2\left[\frac t4\langle f''\cos k_x\rangle_{\mathbf k}+\frac{t^2}{6}\langle f'''\sin^2k_x\rangle_{\mathbf k}\right]+O(q^4).$$

Derivatives of $f$ are taken at a small thermal smearing, which is then sent to zero with $E_F$ away from the critical energies of the band.

Since $\partial f''/\partial k_x=2t\sin k_x\,f'''$, integration by parts gives

$$\langle f'''\sin^2k_x\rangle_{\mathbf k}=-\frac1{2t}\langle f''\cos k_x\rangle_{\mathbf k}.$$

The bracket becomes $(t/6)\langle f''\cos k_x\rangle_{\mathbf k}$. The three axes are equivalent, so

$$\langle f''\cos k_x\rangle_{\mathbf k}=-\frac1{6t}\langle f''\varepsilon_{\mathbf k}\rangle_{\mathbf k}=-\frac1{6t}\int d\varepsilon\,\varepsilon N(\varepsilon)f''(\varepsilon)=-\frac1{6t}\frac{d}{dE}\bigl[EN(E)\bigr]_{E_F}.$$

The result is

$$\boxed{\chi_0(q)=N(E_F)+\frac{q^2}{36}\left[N(E_F)+E_FN'(E_F)\right]+O(q^4)}$$

A quadratic form with cubic symmetry is proportional to $|\mathbf q|^2$, so this correction holds for every direction of $\mathbf q$. The critical interaction becomes

$$U_c(q)=\frac1{N(E_F)}\left\{1-\frac{q^2}{36}\left[1+\frac{E_FN'(E_F)}{N(E_F)}\right]\right\}+O(q^4).$$

The sign depends on filling. Near the band bottom, put $E_F=-6t+\delta$. There $N\propto\sqrt\delta$, and $E_FN'/N\to-3t/\delta$. With $\delta=tk_F^2$, the relative correction to $\chi_0$ is $-q^2/(12k_F^2)$. Turning the magnetization then raises $U_c$, and the uniform state is favoured among long-wavelength spirals. Where $N+E_FN'$ is positive, a long-wavelength spiral has a lower $U_c$ than the uniform state.

### Quarter filling

The size of the correction needs $N(E)$ and a value of $q$. Both follow from splitting the band into a square lattice in the $yz$ plane and a chain along $x$. The square lattice has the density of states

$$N_2(x)=\frac{1}{2\pi^2t}\,K\!\left[1-\left(\frac{x}{4t}\right)^2\right],\qquad |x|<4t,$$

with $K(\mu)=\int_0^{\pi/2}d\theta\,(1-\mu\sin^2\theta)^{-1/2}$. If the transverse energy is $x=E+2t\cos\kappa$, the chain is filled for $|k_x|<\kappa$. For $-2t<E<0$ this gives

$$N(E)=\frac1\pi\int_0^\pi d\kappa\,N_2(E+2t\cos\kappa),$$

$$\frac n2=\int_{-4t}^{E_F-2t}dx\,N_2(x)+\frac{2t}{\pi}\int_0^\pi d\kappa\,\kappa\sin\kappa\,N_2(E_F+2t\cos\kappa).$$

The first term of the second line counts chains that are completely filled. At a filling of 0.25 per spin, two Newton steps from $E_F/t=-\pi\,\times$ 0.56 give the solution $E_F/t=$ −1.746, with $tN(E_F)=$ 0.1442. The Stoner criterion then places the instability at $U/t=$ 6.935.

With $N'$ taken as a central difference of step 0.02 $t$, the logarithmic slope is $E_FN'/N=$ 0.022. The bracket $1+E_FN'/N$ is positive, and the relative correction to $\chi_0$ is 0.0284 $q^2$. At quarter filling the uniform magnet is therefore not the first instability of the paramagnet within Hartree-Fock theory.

The integral for $\chi_0$ can also be evaluated without expansion in $q$. At fixed transverse energy, the two terms $f_-$ and $f_+$ contribute equally. With $s=\sin(q/2)$ the chain response is

$$\frac{1}{4\pi ts}\,\mathrm P\!\!\int_{q/2-\kappa}^{q/2+\kappa}\frac{dk}{\sin k}=\frac1{4\pi ts}\ln\left|\frac{\sin\kappa+s}{\sin\kappa-s}\right|,$$

where P denotes the principal value. Weighting with $N_2(x)\,dx$ gives

$$\chi_0(q)=\frac{1}{2\pi s}\int_0^\pi d\kappa\,\sin\kappa\,N_2(E_F+2t\cos\kappa)\ln\left|\frac{\sin\kappa+s}{\sin\kappa-s}\right|.$$

This integral supplies a natural scale for $q$. The logarithm is singular at $\kappa=q/2$, and $N_2$ is singular at $\kappa=\arccos(-E_F/2t)$. The two points meet at

$$q_0=2\arccos\left(-\frac{E_F}{2t}\right),$$

which equals 1.019 at quarter filling. The table compares the quadratic formula with the full integral for $\mathbf q$ along a cube axis.

| $q$ | $\chi_0/N-1$, quadratic formula (%) | $\chi_0/N-1$, full integral (%) | $U_c/t$, full integral |
|---|---|---|---|
| $0$ | 0 | 0 | 6.935 |
| $q_0/2$ | 0.736 | 0.741 | 6.884 |
| $q_0$ | 2.95 | 3.01 | 6.732 |
| $3q_0/2$ | 6.63 | −5.07 | 7.305 |

Of the four wave vectors, $q_0$ has the largest response. The quadratic formula continues to rise beyond it, whereas the full integral is smaller at $3q_0/2$ than at $q_0$. The spiral with $q_0$ lowers the critical interaction by 2.93 % relative to the Stoner value.

This shift has a direct meaning for the Penn diagram, which maps the Hartree-Fock phases in the plane of $n$ and $U$. At $n=1/2$, take $U/t$ between 6.732 and 6.935. The coefficient of $m^2$ is positive for the uniform state, so the Stoner test reports a stable paramagnet. The same coefficient is negative for the spiral with $q_0$, so the paramagnet is unstable. The condition $UN(E_F)>1$ is thus sufficient for instability but not necessary. The necessary and sufficient condition for instability against a small spiral of some wave vector is

$$U\max_{\mathbf q}\chi_0(\mathbf q)>1.$$

The value at $q_0$ gives an upper bound on the resulting critical interaction, because the maximum over all $\mathbf q$ is at least $\chi_0(q_0)$.